\section*{An Eckart barrier from three harmonic ring-polymer rates}

\subsection*{Data and model}

I have three rates from harmonic transition-state theory (TST) in ring-polymer space, and I want the barrier behind them and its instanton rates. The values are made for this exercise and rounded to two figures. Each is a flux $F=kQ_r$, the rate constant times the reactant partition function per unit length, in the limit of many beads.

\begin{center}
\begin{tabular}{ccc}
$i$ & $T_i$ (K) & $F_i$ (s$^{-1}$)\\ \hline
1 & $200$ & $4.2 \times 10^{4}$\\
2 & $150$ & $1800$\\
3 & $105$ & $88$
\end{tabular}
\end{center}

I take the temperatures as free of error and the errors of $\ln F_i$ as independent, with standard deviation $\sigma=0.03$. The model is a particle of assumed mass $m=1$ amu moving in one dimension over the barrier
\begin{equation}
V(q)=\frac{V_0}{\cosh^2(q/a)},\qquad \omega_b=\sqrt{\frac{2}{m}\frac{V_0}{a^2}},
\end{equation}
with $V_0$ and $a$ unknown. I write $\beta=1/k_BT$, define the crossover by $\beta_c=1/k_BT_c=2\pi/\hbar\omega_b$, and set $s=\beta/\beta_c$. My premises are $s>1$, which I check after the fit, and steepest descent for both rates.

\subsection*{Two rates from one saddle}

For $N$ beads, with $b=\beta/N$ and $q_{N+1}=q_1$, the ring-polymer potential is
\begin{equation}
U_N=\frac{mB}{2b^2\hbar^2}+\sum_{j=1}^N V(q_j),\qquad B=\sum_{j=1}^N(q_{j+1}-q_j)^2 ,
\end{equation}
and $b\hbar U_N$ is the discretised Euclidean action $S$. Its saddle, the instanton, becomes a periodic orbit at large $N$. There the Hessian divided by $m$ has one negative eigenvalue $-\eta_0^2$, one that tends to zero, and positive ones $\eta_2^2,\dots,\eta_{N-1}^2$; I verify this count below and take every $\eta$ positive. A cyclic shift of the beads moves the saddle a distance $\sqrt B$ along the zero mode, and $N$ shifts close a loop of length $N\sqrt B$. I choose the dividing surface to contain this loop and to be normal to the unstable mode along it.

The TST flux is the one-way flux through this surface with the weight $(2\pi\hbar)^{-N}\exp[-b(U_N+\sum_j p_j^2/2m)]$. With $U_N$ expanded to second order it factorises. The unstable mode contributes
\begin{equation}
\frac{1}{2\pi\hbar}\int_0^\infty \frac{p}{m}\,e^{-bp^2/2m}\,dp=\frac{1}{2\pi b\hbar}.
\end{equation}
Each stable mode gives two Gaussian integrals, together $1/b\hbar\eta_l$. The zero mode gives the loop length times the momentum factor $\sqrt{m/2\pi b\hbar^2}$. With $B$ and $U_N$ taken at the saddle,
\begin{equation}\label{eq:tst}
F=\frac{N}{2\pi b\hbar}\sqrt{\frac{mB}{2\pi b\hbar^2}}\;e^{-bU_N}\prod_{l=2}^{N-1}\frac{1}{b\hbar\eta_l}.
\end{equation}

The instanton flux is defined by $G=k_{\rm inst}Q_r=(2/\beta\hbar)\,|{\rm Im}\,Z|$, where $Z$ is the ring-polymer partition function continued analytically at the saddle. Rotating the unstable coordinate into the complex plane gives half a Gaussian, of modulus $1/2b\hbar\eta_0$, in place of $1/2\pi b\hbar$. The other factors are unchanged, so
\begin{equation}\label{eq:alpha}
\alpha\equiv\frac{G}{F}=\frac{2}{\beta\hbar}\,\frac{2\pi b\hbar}{2b\hbar\eta_0}=\frac{2\pi}{\beta\hbar\eta_0}.
\end{equation}

\subsection*{The forward problem}

In imaginary time $\tau$ the orbit obeys $(m/2)(dq/d\tau)^2=V-E$. With $\theta=2\pi\tau/\beta\hbar$, the solution of period $\beta\hbar$ is
\begin{equation}
\sinh(q/a)=\sqrt{s^2-1}\,\sin\theta,\qquad E=\frac{V_0}{s^{2}}.
\end{equation}
On it $V=V_0/u$, with $u=1+(s^2-1)\sin^2\theta$. Writing $\rho=(s-1)/(s+1)$, I have the Fourier series, summed over all integers $n$,
\begin{equation}\label{eq:fourier}
\frac1u=\frac1s\sum_n\rho^{|n|}e^{2in\theta},\qquad
\frac1{u^2}=\sum_n\rho^{|n|}\left(\frac{s^2+1}{2s^3}+\frac{|n|}{s^2}\right)e^{2in\theta}.
\end{equation}
The orbit average of $V$ is therefore $V_0/s$, and $S/\hbar=\beta(2\langle V\rangle-E)=\beta_cV_0(2-1/s)$. For $N\to\infty$ I use the well-known one-dimensional form of the instanton flux, $G=(|dE/d\beta|/2\pi\hbar^2)^{1/2}e^{-S/\hbar}$. In terms of
\begin{equation}\label{eq:par}
g=\beta_cV_0,\qquad \kappa=\frac{g}{T_c}=\frac{2\pi^2k_Bma^2}{\hbar^2},
\end{equation}
I have $\beta E=\kappa T$ and $|dE/d\beta|=2E/\beta$, so that
\begin{equation}\label{eq:forward}
G=\frac{k_BT}{\hbar}\sqrt{\frac{\kappa T}{\pi}}\;e^{\kappa T-2g},\qquad F=\frac{G}{\alpha(s)},\qquad s=\frac{g}{\kappa T}.
\end{equation}

It remains to find $\alpha(s)$. In units of $(2\pi/\beta\hbar)^2$, the Hessian divided by $m$ becomes
\begin{equation}
H=-\frac{d^2}{d\theta^2}+s^2\left(\frac{2}{u}-\frac{3}{u^2}\right)
\end{equation}
on $2\pi$-periodic functions. By Eq.~(\ref{eq:alpha}) its lowest eigenvalue is $\lambda_0=-1/\alpha^2$.

The zero mode $\cos\theta/\sqrt u$ is even and has one node in $(0,\pi)$, so by Sturm's theorem one even mode lies below it. The function $\chi=\sin\theta/\sqrt u$ is positive on $(0,\pi)$ and obeys $H\chi=2(s^2-1)\chi/u$. Projecting this on the lowest odd mode shows that the odd eigenvalues are positive, which confirms the count.

Next I take $\phi=u^{-1/2}$, for which $H\phi=(1-2/u)\phi$. Projection on the positive ground state gives $\lambda_0>-1$, because $u>1$ except at isolated points. The variational principle with $\phi$ and Eq.~(\ref{eq:fourier}) gives $\lambda_0\le-1/s^2$. Hence
\begin{equation}
1<\alpha\le s .
\end{equation}
For this barrier harmonic ring-polymer TST lies below the instanton rate throughout $T<T_c$, and $\alpha\to1$ as $T\to T_c$.

The ground state has period $\pi$, so I obtain $\lambda_0$ in the basis $e^{2in\theta}$, keeping $|n|\le 12$, from
\begin{equation}\label{eq:matrix}
H_{nn'}=4n^2\delta_{nn'}+\rho^{|n-n'|}\left(\frac{s^2-3}{2s}-3|n-n'|\right).
\end{equation}

\subsection*{Inversion}

I fit the two outer data and keep the middle one as a check. For known $\alpha_1$ and $\alpha_3$, Eq.~(\ref{eq:forward}) inverts to
\begin{equation}\label{eq:kappa}
\kappa=\frac{1}{T_1-T_3}\left[\ln\frac{\alpha_1F_1}{\alpha_3F_3}-\frac{3}{2}\ln\frac{T_1}{T_3}\right],
\end{equation}
\begin{equation}
g=\frac{1}{2}\left[\kappa T_1+\ln\frac{k_BT_1\sqrt{\kappa T_1/\pi}}{\hbar\,\alpha_1F_1}\right].
\end{equation}
I start from $\alpha_1=\alpha_3=1$, compute $\kappa$ and $g$, update each $\alpha_i$ from Eq.~(\ref{eq:matrix}) at $s_i=g/\kappa T_i$, and repeat. Four updates give $\kappa=0.04987$ K$^{-1}$ and $g=15.21$, which reproduce $F_1$ and $F_3$ to four figures. The values of $s$ run from $1.53$ to $2.91$, so the premise $s>1$ holds.

At $T_2$ the fit predicts $F=1810$ s$^{-1}$ and $\alpha=1.82$. To check the continuum formulas, I place $48$ beads on this orbit at equal steps of $\theta$ and diagonalise their Hessian, treating the eigenvalue nearest zero as the zero mode. Equations~(\ref{eq:tst}) and (\ref{eq:alpha}) then give $F=1830$ s$^{-1}$ and $\alpha=1.80$, each within $3$\% of its continuum value.

\subsection*{How the errors carry through}

I work to first order in the errors $\epsilon_i=\delta\ln F_i$. Let $\gamma=d\ln\alpha/d\ln s$; central differences of $\lambda_0$ give $\gamma_1=0.812$, $\gamma_2=0.724$ and $\gamma_3=0.650$. Since $\delta\ln s=\delta\ln g-\delta\ln\kappa$, Eq.~(\ref{eq:forward}) yields
\begin{equation}
\epsilon_i=P_i\,\delta\ln\kappa-R_i\,\delta\ln g,\qquad P_i=\kappa T_i+\frac{1}{2}+\gamma_i,\qquad R_i=2g+\gamma_i .
\end{equation}
The determinant $D=P_1R_3-P_3R_1=151$ is not zero, so the fit is locally unique, and
\begin{equation}
\delta\ln\kappa=\frac{R_3\epsilon_1-R_1\epsilon_3}{D},\qquad
\delta\ln g=\frac{P_3\epsilon_1-P_1\epsilon_3}{D}.
\end{equation}
A quantity $Y$ with $\delta\ln Y=v\,\delta\ln\kappa+w\,\delta\ln g$ thus has the relative standard deviation
\begin{equation}\label{eq:error}
\frac{\sigma_Y}{Y}=\frac{\sigma}{|D|}\sqrt{(vR_3+wP_3)^2+(vR_1+wP_1)^2}.
\end{equation}
By Eq.~(\ref{eq:par}), $V_0=k_Bg^2/\kappa$, $a\propto\sqrt\kappa$ and $T_c=g/\kappa$, so their pairs $(v,w)$ are $(-1,2)$, $(\frac{1}{2},0)$ and $(-1,1)$. The barrier of the model is
\begin{equation}
V_0=(0.3998\pm0.0016)\ \mbox{eV},\qquad
a=(0.3501\pm0.0015)\ \mbox{\AA},
\end{equation}
with $T_c=(305.0\pm1.9)$ K. For $\alpha_i$ the pair is $(-\gamma_i,\gamma_i)$ and for $G_i$ it is $(\kappa T_i+\frac{1}{2},-2g)$, which gives the instanton results with their errors.

\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & $\beta/\beta_c$ & $\alpha$ & $G$ (s$^{-1}$) & $\sigma_G/G$ (\%)\\ \hline
$200$ & $1.53$ & $1.463\pm0.007$ & $6.14 \times 10^{4}$ & $2.6$\\
$150$ & $2.03$ & $1.823\pm0.008$ & $3300$ & $2.1$\\
$105$ & $2.91$ & $2.327\pm0.010$ & $205$ & $3.3$
\end{tabular}
\end{center}

The unused datum leaves the residual $\ln(F_2/F_2^{\rm fit})=-0.0048$. Its standard deviation combines $\sigma$ in quadrature with Eq.~(\ref{eq:error}) for $(v,w)=(P_2,-R_2)$ and equals $0.037$. The middle datum is therefore consistent with the fit.

\subsection*{The bias from leaving out $\alpha$}

The first pass of my iteration is the fit I would get by mistaking the data for instanton rates. By Eq.~(\ref{eq:kappa}) it overestimates $\kappa$ by
\begin{equation}
\Delta\kappa=\frac{\ln(\alpha_3/\alpha_1)}{T_1-T_3}=0.00489\ \mbox{K}^{-1},
\end{equation}
a shift that does not depend on $\sigma$. It gives $V_0=0.3985$ eV, $T_c=290.6$ K and $a=0.3668$ \AA, a width too large by $11$ standard deviations. Yet its residual at $T_2$ is $0.019$, smaller than $\sigma$. At this precision the check at the middle temperature passes with or without $\alpha$, so I need to know which of the two rate theories produced the data before I can infer the width to the stated error.